# Gordon's formula for hydrogen radial dipole integrals and the 4p lifetime: verification in Python

```python
# Gordon's formula (Hartree atomic units, fixed point nucleus, Z = 1).
# u_{nl} = r R_{nl}, normalised, positive near r = 0. N denotes n'. p = n-l-1, q = N-l,
# eta = (n-N)/(n+N), z = -4nN/(n-N)^2, F = terminating 2F1, M = Kummer polynomial.
# For n != N:  R = int u_{nl} r u_{N,l-1} dr
#   = (-1)^q/(4(2l-1)!) sqrt[(n+l)!(N+l-1)!/(p! q!)] (4nN)^(l+1) (n-N)^(n+N-2l-2)/(n+N)^(n+N)
#     * { F(-p,-q;2l;z) - eta^2 F(-p-2,-q;2l;z) };   for n = N: R = -(3/2) n sqrt(n^2-l^2).
# chi_m = r^l exp(-r/n) M(-m,2l,2r/n) (Sturmian), S_m = int u' chi_m, T_m = int u' chi_m / r,
# J(m,q) = int r^(c-1) exp(-(k+K)r/2) M(-m,c,kr) M(-q,c,Kr) dr, A_{nl} = normalisation constant.
from fractions import Fraction as Fr
from math import factorial as fac, sqrt, pi
import numpy as np, sympy as sp, mpmath as mp
from scipy.linalg import eigh_tridiagonal
from scipy.special import lpmv
from scipy.constants import alpha, physical_constants as pc
mp.mp.dps = 20

def M(m, c, x):
    term = 0*x + 1; total = term
    for j in range(m):
        term = term*(j - m)*x/((c + j)*(j + 1)); total = total + term
    return total

def F_terms(m, q, c, z):
    t = [0*z + 1]
    for j in range(min(m, q)):
        t.append(t[-1]*(j - m)*(j - q)*z/((c + j)*(j + 1)))
    return t

def gordon_parts(n, l, N):
    p, q, z, eta = n-l-1, N-l, Fr(-4*n*N, (n-N)**2), Fr(n-N, n+N)
    pre = Fr((-1)**q*(4*n*N)**(l+1), 4*fac(2*l-1)*(n+N)**(n+N))*Fr(n-N)**(n+N-2*l-2)
    return (pre, Fr(fac(n+l)*fac(N+l-1), fac(p)*fac(q)), F_terms(p, q, 2*l, z),
            [eta**2*t for t in F_terms(p+2, q, 2*l, z)])

def gordon_signed_square(n, l, N):
    pre, rad, t1, t2 = gordon_parts(n, l, N)
    g = pre*(sum(t1) - sum(t2))
    return g*abs(g)*rad

def signed_root(s): return sqrt(abs(float(s)))*(1 if s > 0 else -1)
def gordon(n, l, N): return signed_root(gordon_signed_square(n, l, N))
def A_norm(n, l): return 2/mp.mpf(n)**2*(2/mp.mpf(n))**l*mp.sqrt(mp.mpf(fac(n+l))/fac(n-l-1))/fac(2*l+1)
def u(n, l, r): return A_norm(n, l)*r**(l+1)*mp.exp(-r/n)*M(n-l-1, 2*l+2, 2*r/n)
def chi(m, n, l, r): return r**l*mp.exp(-r/n)*M(m, 2*l, 2*r/n)
def quad(f): return mp.quad(f, [0, 2, 8, 20, 50, 120, 300])
def close(a, b, tol=1e-11): return abs(a - b) <= tol*max(1, abs(b))

# definition side: Frobenius series of the radial equation, integrated term by term exactly
def frobenius(n, l, Z):
    a = [Fr(1)]
    for j in range(n-l-1):
        a.append(a[-1]*2*(Fr(Z, n)*(j+l+1) - Z)/((j+1)*(j+2*l+2)))
    return a

def moment_terms(a, b, power, lam):
    return [x*y*fac(i+j+power)/lam**(i+j+power+1) for i, x in enumerate(a) for j, y in enumerate(b)]

def direct(n, l, N, Z=1):
    a, b = frobenius(n, l, Z), frobenius(N, l-1, Z)
    terms = moment_terms(a, b, 2*l+2, Fr(Z, n) + Fr(Z, N)); I = sum(terms)
    norm = sum(moment_terms(a, a, 2*l+2, Fr(2*Z, n)))*sum(moment_terms(b, b, 2*l, Fr(2*Z, N)))
    return I*abs(I)/norm, sum(abs(t) for t in terms)/abs(I)

# contiguous relations (symbolic c); radial and Sturmian equations; normalisation
r, x, c = sp.symbols('r x c', positive=True)
for m in range(5):
    assert sp.cancel(sp.together(x*M(m, c+1, x) - c*(M(m, c, x) - M(m+1, c, x)))) == 0
    assert sp.cancel(sp.together(x**2*M(m, c+2, x)
                     - c*(c+1)*(M(m, c, x) - 2*M(m+1, c, x) + M(m+2, c, x)))) == 0
    assert sp.cancel(sp.together(sp.expand_func(sp.assoc_laguerre(m, c-1, x))
                     - sp.expand_func(sp.rf(c, m))/fac(m)*M(m, c, x))) == 0
def residual(f, L, charge, n):
    h = -sp.diff(f, r, 2)/2 + (sp.Rational(L*(L+1), 2)/r**2 - charge/r + sp.Rational(1, 2*n*n))*f
    return sp.simplify(sp.expand(h*sp.exp(r/n)))
for n, l in [(2, 1), (4, 1), (5, 2), (3, 0)]:
    assert residual(r**(l+1)*sp.exp(-r/n)*M(n-l-1, 2*l+2, 2*r/n), l, 1, n) == 0
    assert close(quad(lambda s: u(n, l, s)**2), 1)
    if l:
        for m in range(5):
            assert residual(r**l*sp.exp(-r/n)*M(m, 2*l, 2*r/n), l-1, sp.Rational(m+l, n), n) == 0

# generating functions and the integral J, with non-integer c and generic scales
cc, k, K, s, t = map(mp.mpf, ('2.6', '0.9', '0.55', '0.3', '-0.2'))
gen = lambda w, y: (1-w)**(-cc)*mp.exp(-y*w/(1-w))
assert close(sum(mp.laguerre(m, cc-1, 1.7)*s**m for m in range(60)), gen(s, mp.mpf(1.7)))
lam, xi = (k+K)/2, (k-K)/(k+K)
D = lam*((1+xi*s)*(1-xi*t) - (1-xi**2)*s*t)
assert close(quad(lambda y: y**(cc-1)*mp.exp(-lam*y)*gen(s, k*y)*gen(t, K*y)), mp.gamma(cc)*D**(-cc))
assert close(quad(lambda y: y**cc*mp.exp(-lam*y)*gen(s, k*y)*gen(t, K*y)),
             mp.gamma(cc+1)*(1-s)*(1-t)*D**(-cc-1))
for m, q in [(0, 3), (2, 2), (4, 1), (3, 4)]:
    formula = mp.gamma(cc)*lam**(-cc)*(-1)**q*(-xi)**(m+q)*mp.hyp2f1(-m, -q, cc, -(1-xi**2)/xi**2)
    assert close(quad(lambda y: y**(cc-1)*mp.exp(-lam*y)*M(m, cc, k*y)*M(q, cc, K*y)), formula)
q = 3; hq = mp.gamma(cc)*fac(q)/mp.rf(cc, q)
for m, w in [(q-2, 0), (q-1, -(cc+q-1)), (q, 2*q+cc), (q+1, -(q+1))]:
    assert close(quad(lambda y: y**cc*mp.exp(-y)*M(m, cc, y)*M(q, cc, y)), w*hq)

# hermiticity relation Delta*S_m = (m+l-n) T_m / n; the middle overlap vanishes although T does not
ST = {}
for n, l, N in [(4, 1, 3), (3, 2, 5)]:
    Delta = 1/mp.mpf(2*n*n) - 1/mp.mpf(2*N*N)
    for m in range(n-l-1, n-l+3):
        S = quad(lambda y: u(N, l-1, y)*chi(m, n, l, y))
        T = quad(lambda y: u(N, l-1, y)*chi(m, n, l, y)/y)
        ST[n, l, N, m] = (S, T)
        assert close(Delta*S, (m+l-n)*T/n)
    assert abs(ST[n, l, N, n-l][0]) < 1e-10 and abs(ST[n, l, N, n-l][1]) > 1e-2

# final formulas, exact rational equality of sign*R^2; charge scaling
count = 0
for l in range(1, 12):
    for n in range(l+1, 13):
        for N in range(l, 13):
            target = gordon_signed_square(n, l, N) if n != N else -Fr(9, 4)*n*n*(n*n - l*l)
            assert direct(n, l, N)[0] == target; count += 1
assert direct(4, 1, 3, Z=3)[0] == gordon_signed_square(4, 1, 3)/9
big, cancel_direct = direct(60, 1, 30)
assert big == gordon_signed_square(60, 1, 30)
_, _, b1, b2 = gordon_parts(60, 1, 30)
cancel_gordon = sum(abs(v) for v in b1 + b2)/abs(sum(b1) - sum(b2))
assert cancel_direct > 10**6*cancel_gordon

# finite-difference diagonalisation, Richardson extrapolated; remaining error of order h^4
def fd_integral(n, l, N, h):
    g = h*np.arange(1, int(round(120/h)))
    def vec(nn, L):
        v = eigh_tridiagonal(1/h**2 + L*(L+1)/(2*g**2) - 1/g, np.full(len(g)-1, -0.5/h**2),
                             select='i', select_range=(nn-L-1, nn-L-1))[1][:, 0]
        return v*np.sign(v[int(0.5/h)])
    return float(np.sum(vec(n, l)*g*vec(N, l-1)))
channels = [('4p-1s', 4, 1, 1), ('4p-2s', 4, 1, 2), ('4p-3s', 4, 1, 3), ('4p-3d', 3, 2, 4)]
fd = {}
for name, n, l, N in channels:
    fd[name] = (4*fd_integral(n, l, N, 0.01) - fd_integral(n, l, N, 0.02))/3
    assert close(fd[name], gordon(n, l, N), 1e-5)

# angular sums by quadrature on the sphere
ct, wt = np.polynomial.legendre.leggauss(14)
CT, PH = np.meshgrid(ct, 2*pi*np.arange(16)/16, indexing='ij')
W, SN = wt[:, None]*2*pi/16, np.sqrt(1 - CT**2)
rhat = [SN*np.cos(PH), SN*np.sin(PH), CT]
def Y(l, m):
    a = abs(m)
    return sqrt((2*l+1)/(4*pi)*fac(l-a)/fac(l+a))*lpmv(a, l, CT)*np.exp(1j*m*PH)
for lu, lo in [(1, 0), (1, 2), (2, 1), (3, 2)]:
    for m in range(-lu, lu+1):
        tot = sum(abs(np.sum(W*np.conj(Y(lo, mm))*e*Y(lu, m)))**2 for mm in range(-lo, lo+1) for e in rhat)
        assert close(tot, max(lu, lo)/(2*lu+1), 1e-12)
d = np.array([0.3+0.4j, -1.1j, 0.7])
e1 = [CT*np.cos(PH), CT*np.sin(PH), -SN]; e2 = [-np.sin(PH), np.cos(PH), 0*PH]
pol = sum(np.sum(W*abs(sum(e[i]*d[i] for i in range(3)))**2) for e in (e1, e2))
assert close(pol, 8*pi/3*np.sum(abs(d)**2), 1e-12)

# worked example
n, l, N = 4, 1, 3
p, q = n-l-1, N-l
z, eta, lamb = Fr(-4*n*N, (n-N)**2), Fr(n-N, n+N), Fr(n+N, n*N)
pre, rad, t1, t2 = gordon_parts(n, l, N)
f2 = F_terms(p+2, q, 2*l, z)
Jp, Jp2 = [fac(2*l-1)*lamb**(-2*l)*(-1)**q*eta**(m+q)*sum(F_terms(m, q, 2*l, z)) for m in (p, p+2)]
An, AN = float(A_norm(n, l)), float(A_norm(N, l-1))
c2, c3 = Fr(n*n*2*l*(2*l+1), 4), Fr(2*n*N*N, n*n - N*N)
chain = An*AN*float(c2*c3*(Jp - Jp2))
assert close(AN*float(Jp), ST[4, 1, 3, p][1]) and close(AN*float(Jp2), ST[4, 1, 3, p+2][1])
Rq = quad(lambda y: u(n, l, y)*y*u(N, l-1, y))
assert close(chain, Rq) and close(gordon(n, l, N), Rq)
print(f"exact comparisons with n, n' <= 12: {count} cases")
print(f"H 4p-3s: n={n}, l={l}, n'={N}, p={p}, q={q}, z={z}, eta={eta}, eta^2={eta**2}")
print(f"lambda = {lamb} 1/bohr; Delta = {Fr(1, 2*n*n) - Fr(1, 2*N*N)} hartree")
print("F(-p,-q;2l;z) terms:", [str(v) for v in t1], "sum", sum(t1))
print("F(-p-2,-q;2l;z) terms:", [str(v) for v in f2], "sum", sum(f2))
print(f"eta^2*F2 = {float(sum(t2)):.6f}; bracket = {sum(t1)-sum(t2)} = {float(sum(t1)-sum(t2)):.6f}")
print(f"radicand = {rad}, root = {sqrt(rad):.6f}; rational prefactor = {pre} = {float(pre):.6e}")
print(f"full prefactor = {float(pre)*sqrt(rad):.6e} bohr")
print(f"A_41 = {An:.7f} bohr^-5/2; A_30 = {AN:.7f} bohr^-3/2")
print(f"J(p,q) = {float(Jp):.7f} bohr^2; J(p+2,q) = {float(Jp2):.7f} bohr^2")
for m in (p, p+1, p+2):
    Sv, Tv = (float(v) for v in ST[4, 1, 3, m])
    print(f"quadrature m={m}: S = {round(Sv, 7) + 0.0:.7f} bohr^3/2, T = {Tv:.7f} bohr^1/2")
print(f"n^2 c(c+1)/4 = {c2} bohr^2; 2nn'^2/(n^2-n'^2) = {c3} bohr")
print(f"R(4p-3s): Gordon {gordon(n, l, N):.7f}, chain {chain:.7f}, quadrature {float(Rq):.7f} bohr")
print(f"R(4p-3s) = {gordon(n, l, N)*pc['Bohr radius'][0]*1e10:.5f} angstrom")
tau = pc['atomic unit of time'][0]
print(f"alpha = {alpha:.9e}; atomic unit of time = {tau:.6e} s")
total = 0.0
for name, a, L, b in channels:
    R = gordon(a, L, b); omega = 0.5/min(a, b)**2 - 0.5/16
    rate = 4/3*alpha**3*omega**3*L/3*R**2; total += rate
    print(f"{name}: R = {R:.6f} bohr (finite diff. {fd[name]:.6f}), omega = {omega:.7f} hartree")
    print(f"{name}: angular factor = {Fr(L, 3)}, A = {rate:.5e} a.u. = {rate/tau:.4e} 1/s")
print(f"4p total A = {total:.5e} a.u. = {total/tau:.4e} 1/s; lifetime = {tau/total*1e9:.3f} ns")
print(f"R(2p-1s) = {gordon(2, 1, 1):.6f} bohr; R(2p-2s) = {signed_root(direct(2, 1, 2)[0]):.6f} bohr")
print(f"R(60p-30s) = {gordon(60, 1, 30):.6f} bohr")
print(f"60p-30s cancellation sum|terms|/|sum|: Gordon {float(cancel_gordon):.1e}, double sum {float(cancel_direct):.1e}")
print("every check passed")
```

It prints:

```
exact comparisons with n, n' <= 12: 572 cases
H 4p-3s: n=4, l=1, n'=3, p=2, q=2, z=-48, eta=1/7, eta^2=1/49
lambda = 7/12 1/bohr; Delta = -7/288 hartree
F(-p,-q;2l;z) terms: ['1', '-96', '768'] sum 673
F(-p-2,-q;2l;z) terms: ['1', '-192', '4608'] sum 4417
eta^2*F2 = 90.142857; bracket = 4080/7 = 582.857143
radicand = 180, root = 13.416408; rational prefactor = 576/823543 = 6.994170e-04
full prefactor = 9.383664e-03 bohr
A_41 = 0.0806872 bohr^-5/2; A_30 = 0.3849002 bohr^-3/2
J(p,q) = 0.8237384 bohr^2; J(p+2,q) = 0.1103330 bohr^2
quadrature m=2: S = 3.2611583 bohr^3/2, T = 0.3170571 bohr^1/2
quadrature m=3: S = 0.0000000 bohr^3/2, T = 0.1454384 bohr^1/2
quadrature m=4: S = -0.4368055 bohr^3/2, T = 0.0424672 bohr^1/2
n^2 c(c+1)/4 = 24 bohr^2; 2nn'^2/(n^2-n'^2) = 72/7 bohr
R(4p-3s): Gordon 5.4693357, chain 5.4693357, quadrature 5.4693357 bohr
R(4p-3s) = 2.89425 angstrom
alpha = 7.297352564e-03; atomic unit of time = 2.418884e-17 s
4p-1s: R = 0.304584 bohr (finite diff. 0.304584), omega = 0.4687500 hartree
4p-1s: angular factor = 1/3, A = 1.65025e-09 a.u. = 6.8224e+07 1/s
4p-2s: R = 1.282277 bohr (finite diff. 1.282277), omega = 0.0937500 hartree
4p-2s: angular factor = 1/3, A = 2.33987e-10 a.u. = 9.6733e+06 1/s
4p-3s: R = 5.469336 bohr (finite diff. 5.469336), omega = 0.0243056 hartree
4p-3s: angular factor = 1/3, A = 7.41821e-11 a.u. = 3.0668e+06 1/s
4p-3d: R = 1.302254 bohr (finite diff. 1.302254), omega = 0.0243056 hartree
4p-3d: angular factor = 2/3, A = 8.41107e-12 a.u. = 3.4773e+05 1/s
4p total A = 1.96683e-09 a.u. = 8.1312e+07 1/s; lifetime = 12.298 ns
R(2p-1s) = 1.290266 bohr; R(2p-2s) = -5.196152 bohr
R(60p-30s) = 2.440244 bohr
60p-30s cancellation sum|terms|/|sum|: Gordon 9.3e+03, double sum 2.9e+39
every check passed
```
